# Closure Rule for Reduced Matrix Elements of Spherical Tensors: a numerical check

```python
"""Closure rule for reduced matrix elements of a spherical tensor T_q, rank k:
  sum over final levels |<j'||T||j>|^2 = (2j+1) <jm| sum_q T_q^+ T_q |jm>,
with <j'm'|T_q|jm> = (-1)^(j'-m') (j' k j; -m' q m) <j'||T||j>.
For C^k_q = sqrt(4 pi/(2k+1)) Y_kq the sum is 2l+1 for every k.
Matrix elements come from angular quadrature or from oscillator matrices;
reduced elements are extracted from them, not from a closed formula.
Names starting with d (dj, dm, ...) hold doubled quantum numbers.
All quantities are dimensionless.
"""
from functools import lru_cache
from math import factorial, pi, sqrt
import numpy as np
from scipy.special import lpmv
from sympy import Rational
from sympy.physics.wigner import wigner_3j

NODES, WEIGHTS = np.polynomial.legendre.leggauss(40)


@lru_cache(maxsize=None)
def threej(dj1, dj2, dj3, dm1, dm2, dm3):
    args = [Rational(d, 2) for d in (dj1, dj2, dj3, dm1, dm2, dm3)]
    return float(wigner_3j(*args))


def harmonic(l, m, x):
    """Y_lm at azimuth zero, x = cos(theta), Condon-Shortley phase."""
    a = abs(m)
    norm = sqrt((2*l + 1)/(4*pi)*factorial(l - a)/factorial(l + a))
    sign = (-1)**a if m < 0 else 1
    return sign*norm*lpmv(a, l, x)


@lru_cache(maxsize=None)
def on_nodes(l, m):
    return harmonic(l, m, NODES)


@lru_cache(maxsize=None)
def c_element(lf, mf, k, q, li, mi):
    """<lf mf|C^k_q|li mi> by quadrature; the azimuth gives 2 pi or 0."""
    if mf != q + mi or abs(mf) > lf or abs(mi) > li or abs(q) > k:
        return 0.0
    product = on_nodes(lf, mf)*on_nodes(k, q)*on_nodes(li, mi)
    return 2*pi*sqrt(4*pi/(2*k + 1))*float(WEIGHTS @ product)


def reduced(element, djf, k, dji):
    """Extract the reduced element from one matrix element and require
    the Wigner-Eckart theorem to hold for all the others."""
    values, factors = [], []
    for dmf in range(-djf, djf + 1, 2):
        for dmi in range(-dji, dji + 1, 2):
            dq = dmf - dmi
            if abs(dq) <= 2*k:
                sign = (-1)**((djf - dmf)//2)
                values.append(element(dmf, dq//2, dmi))
                factors.append(sign*threej(djf, 2*k, dji, -dmf, dq, dmi))
    if not values:
        return 0.0
    values, factors = np.array(values), np.array(factors)
    best = int(np.argmax(abs(factors)))
    result = values[best]/factors[best] if abs(factors[best]) > 1e-12 else 0.0
    assert np.allclose(values, result*factors, atol=1e-10)
    return result


def c_reduced(lf, k, li):
    return reduced(lambda dmf, q, dmi: c_element(lf, dmf//2, k, q, li, dmi//2),
                   2*lf, k, 2*li)


# Orthogonality of 3j symbols: fixed m, and fixed total projection M
for djf, k, dj in ((7, 2, 3), (1, 2, 3), (4, 3, 2), (8, 2, 4)):
    for dm in range(-dj, dj + 1, 2):
        total = sum(threej(djf, 2*k, dj, -dmf, dmf - dm, dm)**2
                    for dmf in range(-djf, djf + 1, 2) if abs(dmf - dm) <= 2*k)
        assert abs(total - 1/(dj + 1)) < 1e-12
for la in range(5):
    for lb in range(5):
        for M in range(-min(la, lb), min(la, lb) + 1):
            total = sum(threej(2*la, 4, 4, -2*M, 2*(M - m), 2*m)
                        * threej(2*lb, 4, 4, -2*M, 2*(M - m), 2*m)
                        for m in range(-2, 3) if abs(M - m) <= 2)
            assert abs(total - (la == lb)/(2*la + 1)) < 1e-12

# sum_q |C^k_q|^2 = 1 in every direction; only q = 0 survives at the pole
x_test = np.array([-0.93, -0.41, 0.08, 0.57, 0.99])
worst_unit = 0.0
for k in range(9):
    scale = sqrt(4*pi/(2*k + 1))
    total = sum((scale*harmonic(k, q, x_test))**2 for q in range(-k, k + 1))
    worst_unit = max(worst_unit, float(np.max(abs(total - 1))))
    for q in range(-k, k + 1):
        assert abs(scale*harmonic(k, q, 1.0) - (q == 0)) < 1e-12
assert worst_unit < 1e-12

# Closure for C^k, closed form of each term, and independence of m
strength = {}
worst_sum = 0.0
for l in range(3):
    for k in range(7):
        for lf in range(l + k + 2):
            value = c_reduced(lf, k, l)
            closed = ((-1)**lf*sqrt((2*lf + 1)*(2*l + 1))
                      * threej(2*lf, 2*k, 2*l, 0, 0, 0))
            assert abs(value - closed) < 1e-10
            strength[l, k, lf] = value**2
        total = sum(strength[l, k, lf] for lf in range(l + k + 2))
        worst_sum = max(worst_sum, abs(total - (2*l + 1)))
        for m in range(-l, l + 1):
            mean = sum(c_element(lf, m + q, k, q, l, m)**2
                       for lf in range(l + k + 2) for q in range(-k, k + 1))
            assert abs(mean - 1) < 1e-10
assert worst_sum < 1e-9

print("C^k acting on a d orbital, l = 2 (all numbers dimensionless)")
for k in range(7):
    parts = [(lf, strength[2, k, lf]) for lf in range(k + 4)
             if strength[2, k, lf] > 1e-12]
    text = ", ".join(f"l'={lf}: {s:.6f}" for lf, s in parts)
    print(f"k={k} squared reduced elements: {text}; "
          f"sum = {sum(s for _, s in parts):.6f}")
print(f"largest |sum - (2l+1)|, l=0..2, k=0..6: {worst_sum:.1e}")
print(f"largest |sum_q |C_q|^2 - 1|, k=0..8: {worst_unit:.1e}")

print("Detail for l = 2, k = 2")
plain_sum = 0.0
for lf in (0, 2, 4):
    el = c_element(lf, 0, 2, 0, 2, 0)
    symbol = threej(2*lf, 4, 4, 0, 0, 0)
    print(f"l'={lf}: <l'0|C_0|20> = {el:.6f}, 3j(l' 2 2;000) = {symbol:.6f}, "
          f"reduced = {c_reduced(lf, 2, 2):.6f}")
    shares = [sum(c_element(lf, m + q, 2, q, 2, m)**2 for q in range(-2, 3))
              for m in (0, 1, 2)]
    assert np.allclose(shares, strength[2, 2, lf]/5, atol=1e-11)
    print(f"   share of the mean for m=0,1,2: "
          + ", ".join(f"{s:.6f}" for s in shares))
    clebsch = sqrt(2*lf + 1)*threej(4, 4, 2*lf, 0, 0, 0)
    other = el/clebsch
    assert abs((2*lf + 1)*other**2 - strength[2, 2, lf]) < 1e-10
    plain_sum += other**2
assert abs(plain_sum - 5) > 1
print(f"unweighted sum, bare Clebsch-Gordan normalization: {plain_sum:.6f}")


# Spin coupled in: initial d_3/2, k = 2, all final l' and j'
def clebsch_spin(l, dj, dm, ms2):
    """<l, m-ms; 1/2, ms | j m> with ms2 = 2 ms."""
    dml = dm - ms2
    if abs(dml) > 2*l:
        return 0.0
    phase = (-1)**((2*l - 1 + dm)//2)
    return phase*sqrt(dj + 1)*threej(2*l, 1, dj, dml, ms2, -dm)


print("Initial level d_3/2, k = 2")
spin_total = 0.0
for lf in range(6):
    for djf in (2*lf - 1, 2*lf + 1):
        if djf < 1:
            continue

        def spin_element(dmf, q, dmi):
            return sum(clebsch_spin(lf, djf, dmf, s)*clebsch_spin(2, 3, dmi, s)
                       * c_element(lf, (dmf - s)//2, 2, q, 2, (dmi - s)//2)
                       for s in (-1, 1))
        part = reduced(spin_element, djf, 2, 3)**2
        spin_total += part
        if part > 1e-12:
            print(f"l'={lf}, j'={djf}/2: squared reduced element {part:.6f}")
assert abs(spin_total - 4) < 1e-9
print(f"sum over l', j' = {spin_total:.6f}; 2j+1 = {3 + 1}")

# Operator order: creation vector of the isotropic 3D oscillator
N_MAX = 4
basis = [(a, b, c) for a in range(N_MAX + 1) for b in range(N_MAX + 1)
         for c in range(N_MAX + 1) if a + b + c <= N_MAX]
index = {state: i for i, state in enumerate(basis)}
create = np.zeros((3, len(basis), len(basis)))
for state, i in index.items():
    for axis in range(3):
        higher = list(state)
        higher[axis] += 1
        if tuple(higher) in index:
            create[axis, index[tuple(higher)], i] = sqrt(higher[axis])
ax, ay, az = create
Lx = -1j*(ay @ az.T - az @ ay.T)
Ly = -1j*(az @ ax.T - ax @ az.T)
Lz = -1j*(ax @ ay.T - ay @ ax.T)
L_squared = Lx @ Lx + Ly @ Ly + Lz @ Lz
L_minus = Lx - 1j*Ly
T = {1: -(ax + 1j*ay)/sqrt(2), 0: az.astype(complex), -1: (ax - 1j*ay)/sqrt(2)}


@lru_cache(maxsize=None)
def multiplet(n, l):
    """States |n l m>, phases fixed by lowering from m = l."""
    shell = [i for i, s in enumerate(basis) if sum(s) == n]
    block = (L_squared + 0.01*Lz)[np.ix_(shell, shell)]
    energies, vectors = np.linalg.eigh(block)
    pick = int(np.argmin(abs(energies - l*(l + 1) - 0.01*l)))
    assert abs(energies[pick] - l*(l + 1) - 0.01*l) < 1e-9
    top = np.zeros(len(basis), complex)
    top[shell] = vectors[:, pick]
    states = {l: top}
    for m in range(l, -l, -1):
        states[m - 1] = L_minus @ states[m]/sqrt(l*(l + 1) - m*(m - 1))
    return states


def osc_strength(nf, lf, ni, li):
    final, initial = multiplet(nf, lf), multiplet(ni, li)
    value = reduced(lambda dmf, q, dmi: np.vdot(final[dmf//2],
                                                T[q] @ initial[dmi//2]),
                    2*lf, 1, 2*li)
    return abs(value)**2


n0, l0 = 3, 1
to_final = {lf: osc_strength(n0 + 1, lf, n0, l0) for lf in (0, 2, 4)}
from_initial = {li: osc_strength(n0, l0, n0 - 1, li) for li in (0, 2)}
order_TdT = sum(t.conj().T @ t for t in T.values())
order_TTd = sum(t @ t.conj().T for t in T.values())
for m, vec in multiplet(n0, l0).items():
    mean_TdT = np.vdot(vec, order_TdT @ vec).real
    mean_TTd = np.vdot(vec, order_TTd @ vec).real
    assert abs(mean_TdT - (n0 + 3)) < 1e-9 and abs(mean_TTd - n0) < 1e-9
    assert abs(sum(to_final.values()) - (2*l0 + 1)*mean_TdT) < 1e-8
    assert abs(sum(from_initial.values()) - (2*l0 + 1)*mean_TTd) < 1e-8
print(f"Oscillator creation vector, level n = {n0}, l = {l0}")
for lf, s in to_final.items():
    print(f"final n'={n0 + 1}, l'={lf}: squared reduced element {s:.6f}")
print(f"sum over final levels = {sum(to_final.values()):.6f}")
print(f"mean of sum_q T_q^+ T_q = {mean_TdT:.6f}, "
      f"times 2l+1 = {(2*l0 + 1)*mean_TdT:.6f}")
for li, s in from_initial.items():
    print(f"initial n'={n0 - 1}, l'={li}: squared reduced element {s:.6f}")
print(f"sum over initial levels = {sum(from_initial.values()):.6f}")
print(f"mean of sum_q T_q T_q^+ = {mean_TTd:.6f}, "
      f"times 2l+1 = {(2*l0 + 1)*mean_TTd:.6f}")

print("ALL CHECKS PASSED")
```

Output:

```
C^k acting on a d orbital, l = 2 (all numbers dimensionless)
k=0 squared reduced elements: l'=2: 5.000000; sum = 5.000000
k=1 squared reduced elements: l'=1: 2.000000, l'=3: 3.000000; sum = 5.000000
k=2 squared reduced elements: l'=0: 1.000000, l'=2: 1.428571, l'=4: 2.571429; sum = 5.000000
k=3 squared reduced elements: l'=1: 1.285714, l'=3: 1.333333, l'=5: 2.380952; sum = 5.000000
k=4 squared reduced elements: l'=2: 1.428571, l'=4: 1.298701, l'=6: 2.272727; sum = 5.000000
k=5 squared reduced elements: l'=3: 1.515152, l'=5: 1.282051, l'=7: 2.202797; sum = 5.000000
k=6 squared reduced elements: l'=4: 1.573427, l'=6: 1.272727, l'=8: 2.153846; sum = 5.000000
largest |sum - (2l+1)|, l=0..2, k=0..6: 3.6e-14
largest |sum_q |C_q|^2 - 1|, k=0..8: 8.9e-16
Detail for l = 2, k = 2
l'=0: <l'0|C_0|20> = 0.447214, 3j(l' 2 2;000) = 0.447214, reduced = 1.000000
   share of the mean for m=0,1,2: 0.200000, 0.200000, 0.200000
l'=2: <l'0|C_0|20> = 0.285714, 3j(l' 2 2;000) = -0.239046, reduced = -1.195229
   share of the mean for m=0,1,2: 0.285714, 0.285714, 0.285714
l'=4: <l'0|C_0|20> = 0.383326, 3j(l' 2 2;000) = 0.239046, reduced = 1.603567
   share of the mean for m=0,1,2: 0.514286, 0.514286, 0.514286
unweighted sum, bare Clebsch-Gordan normalization: 1.571429
Initial level d_3/2, k = 2
l'=0, j'=1/2: squared reduced element 0.800000
l'=2, j'=3/2: squared reduced element 0.800000
l'=2, j'=5/2: squared reduced element 0.342857
l'=4, j'=7/2: squared reduced element 2.057143
sum over l', j' = 4.000000; 2j+1 = 4
Oscillator creation vector, level n = 3, l = 1
final n'=4, l'=0: squared reduced element 4.000000
final n'=4, l'=2: squared reduced element 14.000000
final n'=4, l'=4: squared reduced element 0.000000
sum over final levels = 18.000000
mean of sum_q T_q^+ T_q = 6.000000, times 2l+1 = 18.000000
initial n'=2, l'=0: squared reduced element 5.000000
initial n'=2, l'=2: squared reduced element 4.000000
sum over initial levels = 9.000000
mean of sum_q T_q T_q^+ = 3.000000, times 2l+1 = 9.000000
ALL CHECKS PASSED
```
